# Kohler's rule from Boltzmann scaling, and its limits in metal films: a numerical check

```python
# Result under test: if all collision rates of a metal are multiplied by one factor lam,
# the resistivity tensor obeys rho(B, lam) = lam * R(B/lam), hence Kohler's rule
#   (rho(B) - rho0) / rho0 = F(B / rho0),   rho0 = rho(B=0).
# In a film of thickness d the law is rho = lam * R(B/lam, lam*d), so the rule fails at fixed d.
# Symbols: B magnetic field, L collision operator, phi deviation of the occupation from
# equilibrium divided by (-df0/dE), s orbit variable with dk/ds = -v x b (b unit field vector),
# mu mobility, n density of each carrier type, p fraction of specular surface reflections.
# The contour model is in atomic units; the interconnect model is in SI units inside the code.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- General collision operator on a warped planar Fermi contour ----------
# Band energy -2(cos kx + cos ky), hopping 1 hartree and lattice constant 1 bohr.
fermi_level = -0.8
tip = np.arccos(-fermi_level / 2 - 1)


def orbit_motion(s, k):
    return [-2 * np.sin(k[1]), 2 * np.sin(k[0])]


def crosses_y_axis(s, k):
    return k[0]


quarter = solve_ivp(orbit_motion, [0, 5], [tip, 0.0], events=crosses_y_axis,
                    method="DOP853", rtol=1e-11, atol=1e-12)
period = 4 * quarter.t_events[0][0]


def contour_area(energy):
    angles = 2 * np.pi * np.arange(400) / 400
    radii = [brentq(lambda k: -2 * (np.cos(k * np.cos(t)) + np.cos(k * np.sin(t))) - energy,
                    0.0, np.pi) for t in angles]
    return np.pi * np.mean(np.square(radii))


step = 1e-3
area_slope = (contour_area(fermi_level + step) - contour_area(fermi_level - step)) / (2 * step)
assert abs(period / area_slope - 1) < 1e-4

N = 161
s_grid = period * np.arange(N) / N
ds = period / N
k_orbit = solve_ivp(orbit_motion, [0, period], [tip, 0.0], t_eval=s_grid,
                    method="DOP853", rtol=1e-11, atol=1e-12).y.T
velocity = 2 * np.sin(k_orbit)


def collision_matrix(kernel):
    return ds * (np.diag(kernel.sum(axis=1)) - kernel)


hot = (np.cos(k_orbit[:, 0]) - np.cos(k_orbit[:, 1])) ** 2
distance2 = ((k_orbit[:, None, :] - k_orbit[None, :, :]) ** 2).sum(axis=2)
L_iso = collision_matrix(0.1 * np.ones((N, N)))
L_hot = collision_matrix(0.1 * np.outer(hot, hot) * np.exp(-distance2 / 2))
L_ref = L_iso + L_hot

identity = np.eye(N)


def shift(j):
    return np.roll(identity, j, axis=1)


D_difference = (8 * (shift(1) - shift(-1)) - (shift(2) - shift(-2))) / (12 * ds)
wave = 2 * np.pi / period * np.fft.fftfreq(N, 1 / N)
D_spectral = np.fft.ifft(1j * wave[:, None] * np.fft.fft(identity, axis=0), axis=0).real


def resistivity_from_phi(phi):
    return np.linalg.inv(-ds / (2 * np.pi**2) * velocity.T @ phi)


def rho_real_time(L, field, duration):
    """Switch on the electric field and follow the kinetic equation to its steady state."""
    matrix = L + field * D_difference

    def rate(t, y):
        return (-velocity - matrix @ y.reshape(N, 2)).ravel()

    run = solve_ivp(rate, [0, duration], np.zeros(2 * N), t_eval=[duration],
                    rtol=1e-8, atol=1e-10)
    return resistivity_from_phi(run.y[:, -1].reshape(N, 2))


def R_scaled(reduced_field):
    """Steady solution at the reference rates; the added constant matrix fixes the null mode."""
    matrix = L_ref + reduced_field * D_spectral + np.ones((N, N)) / N
    return resistivity_from_phi(np.linalg.solve(matrix, -velocity))


lam = 3.0
field_test = 4.0
rho_direct = rho_real_time(lam * L_ref, field_test, 40 / lam)
rho_law = lam * R_scaled(field_test / lam)
# The tolerance covers the fourth-order difference formula on the orbit grid.
scaling_error = np.max(np.abs(rho_direct - rho_law)) / np.max(np.abs(rho_law))
assert scaling_error < 1e-4


def relative_mr(L, ratio, duration):
    rho0 = rho_real_time(L, 0.0, duration)[0, 0]
    return rho_real_time(L, ratio * rho0, duration)[0, 0] / rho0 - 1


ratio_test = 1.5 / R_scaled(0.0)[0, 0]
mr_reference = relative_mr(L_ref, ratio_test, 40)
mr_all_scaled = relative_mr(lam * L_ref, ratio_test, 40 / lam)
mr_one_channel = relative_mr(L_ref + 4 * L_iso, ratio_test, 15)
assert abs(mr_reference - mr_all_scaled) < 1e-5
assert abs(mr_one_channel / mr_reference - 1) > 0.05

# ---------- Compensated interconnect metal: electron pocket, hole pocket ----------
e, hbar, m0, kB = const.e, const.hbar, const.m_e, const.k
density = 2e28
mass = np.array([1.0, 1.5]) * m0
charge_sign = np.array([-1.0, 1.0])
warm = np.array([0.03, 0.04])          # hbar/tau in eV
cooling_factor = 0.1
cold = cooling_factor * warm
B = 9.0
thickness = 30e-9
T_warm, T_cold = 300.0, 77.0
kF = (3 * np.pi**2 * density) ** (1 / 3)
vF = hbar * kF / mass
EF = (hbar * kF) ** 2 / (2 * mass) / e


def lifetimes(widths):
    return hbar / (widths * e)


def mobilities(widths):
    return e * lifetimes(widths) / mass


def rho_bulk(widths, field):
    mu = mobilities(widths)
    return (1 + mu[0] * mu[1] * field**2) / (density * e * mu.sum())


def kohler_K(widths):
    r = mobilities(widths)[1] / mobilities(widths)[0]
    return r / ((1 + r) ** 2 * (density * e) ** 2)


def rho_orbits(widths, field):
    """Average over Fermi spheres of velocity times its decaying past along the orbit."""
    u, wu = np.polynomial.legendre.leggauss(8)
    angle = 2 * np.pi * np.arange(12) / 12
    x, wx = np.polynomial.laguerre.laggauss(60)
    sxx = sxy = 0.0
    for m, q, tau, v in zip(mass, charge_sign, lifetimes(widths), vF):
        states = m * kF / (np.pi**2 * hbar**2)
        across = v * np.sqrt(1 - u**2)[:, None, None]
        past = angle[None, :, None] + q * e * field / m * tau * x[None, None, :]
        now_x = across[:, :, 0] * np.cos(angle)[None, :]
        past_x = tau * (across * np.cos(past)) @ wx
        past_y = tau * (across * np.sin(past)) @ wx
        weight = wu[:, None] / 2 / len(angle)
        sxx += e**2 * states * np.sum(weight * now_x * past_x)
        sxy += e**2 * states * np.sum(weight * now_x * past_y)
    return sxx / (sxx**2 + sxy**2)


unequal = warm * np.array([0.1, 0.15])
for widths in (warm, cold, unequal):
    for field in (0.0, 9.0, 25.0):
        assert abs(rho_orbits(widths, field) / rho_bulk(widths, field) - 1) < 1e-9
    zero = rho_orbits(widths, 0.0)
    measured = rho_orbits(widths, 25.0) / zero - 1
    assert abs(measured / (kohler_K(widths) * (25.0 / zero) ** 2) - 1) < 1e-6

# ---------- Film with the magnetic field along its normal ----------
U300, W300 = np.polynomial.legendre.leggauss(300)
U300, W300 = (U300 + 1) / 2, W300 / 2


def rho_film(widths, field, d, p=0.0):
    mu = mobilities(widths)
    a = 1 + 1j * charge_sign * mu * field
    kappa = a * d / (vF * lifetimes(widths))
    decay = np.exp(-kappa[:, None] / U300)
    integral = ((U300 - U300**3) * (1 - decay) / (1 - p * decay)) @ W300
    size_factor = 1 - 1.5 * (1 - p) / kappa * integral
    return (1 / np.sum(density * e * mu / a * size_factor)).real


def rho_film_grid(widths, field, d, p=0.0, cells=2000):
    """Finite differences for the kinetic equation across the film."""
    u, w = np.polynomial.legendre.leggauss(64)
    u, w = (u + 1) / 2, w / 2
    total = 0.0
    for q, mu, path in zip(charge_sign, mobilities(widths), vF * lifetimes(widths)):
        a = 1 + 1j * q * mu * field
        slope = u * path * cells / d
        factor = (slope - a / 2) / (slope + a / 2)
        gain = 1 / (slope + a / 2)
        far_side = np.zeros(len(u), complex)
        for _ in range(cells):
            far_side = factor * far_side + gain
        g = p * far_side / (1 - p * factor**cells)
        mean = np.zeros(len(u), complex)
        for _ in range(cells):
            g_next = factor * g + gain
            mean += (g + g_next) / (2 * cells)
            g = g_next
        total += density * e * mu * 1.5 * np.sum(w * (1 - u**2) * mean)
    return (1 / total).real


for widths, p in ((warm, 0.0), (cold, 0.0), (cold, 0.5)):
    for field in (0.0, B):
        pair = rho_film_grid(widths, field, thickness, p), rho_film(widths, field, thickness, p)
        # The tolerance covers grazing electrons on the finite grids.
        assert abs(pair[0] / pair[1] - 1) < 1e-4


def film_mr(widths, field, d, p=0.0):
    return rho_film(widths, field, d, p) / rho_film(widths, 0.0, d, p) - 1


# Scaling law with thickness: cold thick film by finite differences, warm thin film by formula.
thick = thickness / cooling_factor
grid_zero = rho_film_grid(cold, 0.0, thick)
grid_field = rho_film_grid(cold, B, thick)
law_field = cooling_factor * rho_film(warm, B / cooling_factor, thickness)
assert abs(grid_field / law_field - 1) < 1e-4
mr_thick_cold = grid_field / grid_zero - 1
mr_thin_warm = film_mr(warm, B / cooling_factor, thickness)
assert abs(mr_thick_cold / mr_thin_warm - 1) < 2e-3

film0_warm = rho_film(warm, 0.0, thickness)
film0_cold = rho_film(cold, 0.0, thickness)
B_matched = B * film0_warm / film0_cold
mr_film_cold = film_mr(cold, B, thickness)
mr_film_matched = film_mr(warm, B_matched, thickness)
mr_bulk_curve = kohler_K(cold) * (B / film0_cold) ** 2
assert abs(mr_film_cold / mr_film_matched - 1) > 0.1

# ---------- Effects left out of the model, sized for the same numbers ----------
grain, reflection = 30e-9, 0.2
grain_width = hbar * vF / grain * reflection / (1 - reflection) / e
film0_grain = rho_film(cold + grain_width, 0.0, thickness)
mr_grain = film_mr(cold + grain_width, B, thickness)
mr_specular = film_mr(cold, B, thickness, 0.5)
rho_side_walls = 2 * film0_cold - rho_bulk(cold, 0.0)


def mr_split_mass(split):
    """Electron masses m*split along x and m/split along y; current along x and y."""
    turn = np.array([[0.0, 1.0], [-1.0, 0.0]])
    mu = mobilities(cold)
    tensors = [np.diag([mu[0] / split, mu[0] * split]), np.diag([mu[1], mu[1]])]

    def rho(field):
        return np.linalg.inv(sum(density * e * np.linalg.inv(np.eye(2) - q * field * M @ turn) @ M
                                 for q, M in zip(charge_sign, tensors)))
    return np.diag(rho(B)) / np.diag(rho(0.0)) - 1


mr_bulk_cold = rho_bulk(cold, B) / rho_bulk(cold, 0.0) - 1
assert np.allclose(mr_split_mass(1.0), mr_bulk_cold, rtol=1e-9)
mass_effect = mr_split_mass(np.sqrt(2.0)) / mr_bulk_cold

y = np.linspace(-40, 40, 4001)
thermal_weight = 1 / (4 * np.cosh(y / 2) ** 2) * (y[1] - y[0])


def filling(level, reference):
    return np.sum(thermal_weight * ((level + y * kB * T_warm / e) / reference) ** 1.5)


level_shift = brentq(lambda x: filling(EF[0] + x, EF[0]) - filling(EF[1] - x, EF[1]), -0.1, 0.1)
density_change = filling(EF[0] + level_shift, EF[0]) - 1
cyclotron_energy = hbar * B / mass[0]      # in eV, since e cancels
damping_argument = 2 * np.pi**2 * kB * T_cold / e / cyclotron_energy
landau_damping = damping_argument / np.sinh(damping_argument)
zeeman = const.physical_constants["Bohr magneton in eV/T"][0] * B / EF[1]
breakdown_gap = np.sqrt(cyclotron_energy * EF[0])

# ---------- Printed numbers ----------
micro = 1e8                                # ohm m to microohm cm


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("contour: orbit period in s", period, "a.u.", 6)
show("contour: dA/dE", area_slope, "a.u.", 6)
show("contour: rate factor", lam)
show("contour: scaling-law error", scaling_error, "", 2)
show("contour: MR, reference rates", mr_reference, "", 5)
show("contour: MR, all rates scaled, same B/rho0", mr_all_scaled, "", 5)
show("contour: MR, isotropic rate x5 only, same B/rho0", mr_one_channel, "", 5)
show("density of each carrier type", density * 1e-6, "cm^-3")
print("masses e, h:", *(f"{x:.2f}" for x in mass / m0), "electron masses")
show("Fermi wave vector", kF * 1e-10, "1/angstrom")
print("Fermi energies e, h:", *(f"{x:.3f}" for x in EF), "eV")
show("field", B, "T")
show("film thickness", thickness * 1e9, "nm")
show("cooling factor of all rates", cooling_factor)
for name, widths, T in (("warm", warm, T_warm), ("cold", cold, T_cold)):
    show(f"{name}: temperature", T, "K")
    print(f"{name}: hbar/tau e, h:", *(f"{x:.4f}" for x in widths), "eV")
    print(f"{name}: mobilities e, h:", *(f"{x * 1e4:.2f}" for x in mobilities(widths)), "cm2/Vs")
    print(f"{name}: free paths e, h:",
          *(f"{x * 1e9:.2f}" for x in vF * lifetimes(widths)), "nm")
    show(f"{name}: bulk rho0", rho_bulk(widths, 0.0) * micro, "microohm cm")
    show(f"{name}: bulk MR at field", rho_bulk(widths, B) / rho_bulk(widths, 0.0) - 1)
    show(f"{name}: K", kohler_K(widths) * micro**2, "(microohm cm/T)^2")
    show(f"{name}: film rho0", rho_film(widths, 0.0, thickness) * micro, "microohm cm")
    show(f"{name}: film MR at field", film_mr(widths, B, thickness))
show("cold film: B/rho0", B / (film0_cold * micro), "T/(microohm cm)")
show("warm film: field for same B/rho0", B_matched, "T")
show("warm film: MR at that field", mr_film_matched)
show("cold/warm film MR at same B/rho0", mr_film_cold / mr_film_matched)
show("bulk Kohler curve at cold-film B/rho0", mr_bulk_curve)
show("scaled thickness of cold film", thick * 1e9, "nm")
show("its MR at 9 T, finite differences", mr_thick_cold)
show("warm thin film MR at tenfold field", mr_thin_warm)
show("K ratio, e rate x0.1 and h rate x0.15", kohler_K(unequal) / kohler_K(warm))
print(f"grains {grain * 1e9:.0f} nm, reflection {reflection}: cold film rho0 "
      f"{film0_grain * micro:.3f} microohm cm")
show("same grains: cold film MR", mr_grain)
show("half-specular surfaces: cold film MR", mr_specular)
show("square line, cold, additive estimate rho0", rho_side_walls * micro, "microohm cm")
print("e mass ratio 2: bulk MR factor, current x, y:", *(f"{x:.4f}" for x in mass_effect))
show("relative density change at 300 K", density_change, "", 3)
show("electron cyclotron energy", cyclotron_energy, "eV")
show("thermal energy at 77 K", kB * T_cold / e, "eV")
show("Landau oscillation thermal factor", landau_damping, "", 2)
show("Zeeman energy / hole Fermi energy", zeeman, "", 3)
show("gap scale for magnetic breakdown", breakdown_gap, "eV", 3)
print("done: every assertion held")
```

Printed output:

```
contour: orbit period in s: 6.03222 a.u.
contour: dA/dE: 6.03223 a.u.
contour: rate factor: 3
contour: scaling-law error: 8e-08
contour: MR, reference rates: 0.080559
contour: MR, all rates scaled, same B/rho0: 0.080559
contour: MR, isotropic rate x5 only, same B/rho0: 0.089986
density of each carrier type: 2e+22 cm^-3
masses e, h: 1.00 1.50 electron masses
Fermi wave vector: 0.8398 1/angstrom
Fermi energies e, h: 2.687 1.791 eV
field: 9 T
film thickness: 30 nm
cooling factor of all rates: 0.1
warm: temperature: 300 K
warm: hbar/tau e, h: 0.0300 0.0400 eV
warm: mobilities e, h: 38.59 19.29 cm2/Vs
warm: free paths e, h: 21.33 10.66 nm
warm: bulk rho0: 5.391 microohm cm
warm: bulk MR at field: 0.0006031
warm: K: 0.0002164 (microohm cm/T)^2
warm: film rho0: 6.797 microohm cm
warm: film MR at field: 0.0003821
cold: temperature: 77 K
cold: hbar/tau e, h: 0.0030 0.0040 eV
cold: mobilities e, h: 385.89 192.95 cm2/Vs
cold: free paths e, h: 213.30 106.65 nm
cold: bulk rho0: 0.5391 microohm cm
cold: bulk MR at field: 0.06031
cold: K: 0.0002164 (microohm cm/T)^2
cold: film rho0: 1.771 microohm cm
cold: film MR at field: 0.01523
cold film: B/rho0: 5.081 T/(microohm cm)
warm film: field for same B/rho0: 34.54 T
warm film: MR at that field: 0.005623
cold/warm film MR at same B/rho0: 2.708
bulk Kohler curve at cold-film B/rho0: 0.005588
scaled thickness of cold film: 300 nm
its MR at 9 T, finite differences: 0.03804
warm thin film MR at tenfold field: 0.03804
K ratio, e rate x0.1 and h rate x0.15: 0.8438
grains 30 nm, reflection 0.2: cold film rho0 2.616 microohm cm
same grains: cold film MR: 0.003786
half-specular surfaces: cold film MR: 0.02432
square line, cold, additive estimate rho0: 3.003 microohm cm
e mass ratio 2: bulk MR factor, current x, y: 0.8918 1.1213
relative density change at 300 K: 0.000171
electron cyclotron energy: 0.001042 eV
thermal energy at 77 K: 0.006635 eV
Landau oscillation thermal factor: 6.4e-53
Zeeman energy / hole Fermi energy: 0.000291
gap scale for magnetic breakdown: 0.0529 eV
done: every assertion held
```
